# From determinants to tableaux to LS terms

I place $N$ electrons in the $n=2l+1$ orbitals of one subshell, with $l$ an integer. Orbital $i=1,\dots,n$ has $m_i=l+1-i$, so label 1 carries the highest $m$. Angular momenta are in units of $\hbar$, and ladder operators have Condon–Shortley phases. I write $a^\dagger_{i\uparrow}$ and $a^\dagger_{i\downarrow}$ for the creation operators.

For a spin $S$ I set

$$a=\tfrac N2+S,\qquad b=\tfrac N2-S,\qquad n\ge a\ge b\ge 0,$$

with $a$ and $b$ integers. My bracket is

$$[x]=\frac{q^{x/2}-q^{-x/2}}{q^{1/2}-q^{-1/2}},\qquad [k]!=[k][k-1]\cdots[1],\qquad \binom nk_q=\frac{[n]!}{[k]!\,[n-k]!}.$$

It satisfies $[x]\to x$ as $q\to1$. A "term" is one LS multiplet, and repeated terms count separately.

## Problem 1. Isolate spin S by counting determinants

**Find the generating function $G_S(q)=\sum_{M_L} w_{M_L}q^{M_L}$, where $w_{M_L}$ is the number of independent states with spin $S$, $M_S=S$ and the given $M_L$.**

**Solution.** A determinant with $M_S=S$ has $a$ spin-up and $b$ spin-down electrons. I choose the two sets of orbitals independently. Let $e_k$ be the sum, over all sets of $k$ different orbitals, of $q$ raised to the sum of their $m$:

$$\prod_{m=-l}^{l}(1+tq^m)=\sum_k e_k t^k .$$

The determinants with $M_S=S$ then have the generating function $e_ae_b$, and those with $M_S=S+1$ have $e_{a+1}e_{b-1}$, where $e_{-1}=e_{n+1}=0$.

A multiplet of spin $S'$ supplies one state at each $M_S$ from $-S'$ to $S'$. The space at $M_S=S$ thus contains one state from every multiplet with $S'\ge S$, and the space at $M_S=S+1$ one from every multiplet with $S'\ge S+1$. Spin operators leave $M_L$ alone, so I can subtract at each $M_L$:

$$G_S=e_ae_b-e_{a+1}e_{b-1}.$$

## Problem 2. Turn the difference into tableaux, and the tableaux into states

**Take a diagram with two columns of lengths $a$ and $b$. Fill the first with labels $A_1<\dots<A_a$ and the second with $B_1<\dots<B_b$, and call the filling a tableau if $A_i\le B_i$ in every row $i\le b$. Show that $G_S$ counts the tableaux, and construct a basis state from each.**

**Solution, counting.** The product $e_ae_b$ counts all pairs of columns $(A,B)$. I match the pairs that are not tableaux with all pairs of lengths $(a+1,b-1)$.

Let $i$ be the first row with $A_i>B_i$. I exchange the parts of the columns above the break:

$$A'=(B_1,\dots,B_i,A_i,\dots,A_a),\qquad B'=(A_1,\dots,A_{i-1},B_{i+1},\dots,B_b).$$

Both columns increase, because $B_i<A_i$ and $A_{i-1}\le B_{i-1}<B_{i+1}$. The labels used are the same, so $M_L$ is unchanged.

To go back, I take the first $i$ with $A'_i<B'_i$, setting $B'_b=\infty$ so that such an $i\le b$ exists. Then

$$A=(B'_1,\dots,B'_{i-1},A'_{i+1},\dots,A'_{a+1}),\qquad B=(A'_1,\dots,A'_i,B'_i,\dots,B'_{b-1}).$$

These columns increase too, since $B'_{i-1}\le A'_{i-1}<A'_{i+1}$ and $A'_i<B'_i$. Row $i$ is again the first bad row of $(A,B)$: above it $A_j=B'_j\le A'_j=B_j$, and at it $A_i=A'_{i+1}>A'_i=B_i$. The two maps are inverse to each other. The subtraction in Problem 1 therefore removes exactly the pairs that are not tableaux.

**Solution, states.** To each tableau $T$ I assign

$$|T\rangle=\prod_{i=1}^{b}\left(a^\dagger_{A_i\uparrow}a^\dagger_{B_i\downarrow}-a^\dagger_{A_i\downarrow}a^\dagger_{B_i\uparrow}\right)\prod_{i=b+1}^{a}a^\dagger_{A_i\uparrow}\,|0\rangle .$$

Each row of two boxes is a singlet pair, whose operator commutes with $S_+$. The remaining electrons have spin up. Hence $S_+|T\rangle=0$ and $M_S=(a-b)/2=S$, which makes the total spin $S$, provided that $|T\rangle\ne0$.

That and linear independence follow from one ordering. In the expansion of $|T\rangle$, the determinant with $A$ up and $B$ down has the largest sum of spin-down labels. Every exchange in a row with $A_i<B_i$ lowers that sum, while a row with $A_i=B_i$ merely doubles the coefficient. This leading determinant therefore has a nonzero coefficient.

Suppose now that a linear combination of the $|T\rangle$ vanishes. Among the tableaux with nonzero coefficients I pick one with the largest sum of $B$. Its leading determinant occurs in none of the others, so its coefficient must vanish, a contradiction. The states are independent and their number equals the dimension, so they form a basis.

*Three different orbitals 1, 2, 3 with $S=\tfrac12$.* Let $d_k$ be the determinant in orbital order with orbital $k$ spin down. The two tableaux give

- $A=(1,2),\ B=(3)$: $|T\rangle=d_1-d_3$;
- $A=(1,3),\ B=(2)$: $|T\rangle=d_2-d_1$.

Since $S_+$ takes each $d_k$ to the same all-up determinant, both differences are annihilated.

## Problem 3. Evaluate the difference in closed form

**Express $G_S$ through brackets.**

**Solution.** Let $E(t)=\prod_{m=-l}^{l}(1+tq^m)$. Replacing $t$ by $tq$ shifts every exponent by one, so

$$(1+tq^{-l})\,E(tq)=(1+tq^{l+1})\,E(t).$$

The coefficient of $t^k$ gives

$$e_k(q^k-1)=e_{k-1}\left(q^{l+1}-q^{k-1-l}\right).$$

I divide by $q^{k/2}$ and use $n=2l+1$:

$$e_k=\frac{[n-k+1]}{[k]}\,e_{k-1},\qquad e_0=1\quad\Rightarrow\quad e_k=\binom nk_q .$$

The same ratio relates the neighbours in the difference:

$$G_S=e_ae_b\left(1-\frac{[n-a][b]}{[a+1][n-b+1]}\right).$$

For the numerator I write $c(x)=q^{x/2}+q^{-x/2}$, an even function, so that $(q^{1/2}-q^{-1/2})^2[x][y]=c(x+y)-c(x-y)$. Then

$$\begin{aligned}
&(q^{1/2}-q^{-1/2})^2\left([a+1][n-b+1]-[n-a][b]\right)\\
&=c(n+a-b+2)-c(a+b-n)-c(n-a+b)+c(n-a-b)\\
&=c(n+a-b+2)-c(n-a+b)\\
&=(q^{1/2}-q^{-1/2})^2\,[n+1][a-b+1].
\end{aligned}$$

With $a-b=2S$ this leaves

$$G_S=\frac{[n+1][2S+1]}{[a+1][n-b+1]}\binom na_q\binom nb_q .$$

Absorbing the denominators into the binomials, I get

$$G_S=\frac{[2S+1]}{[n+1]}\binom{n+1}{b}_q\binom{n+1}{a+1}_q .$$

## Problem 4. Read the same expression off the boxes

**The content of a box is its column number minus its row number. Its hook is the number of boxes to its right plus the number below it plus one. Show that $G_S$ is the product of $[n+\text{content}]/[\text{hook}]$ over all boxes, and find the number of orbital states.**

**Solution.** In the first column the contents are $0,-1,\dots,1-a$, and in the second $1,0,\dots,2-b$. The numerators multiply to

$$\frac{[n]!}{[n-a]!}\cdot\frac{[n+1]!}{[n+1-b]!}.$$

The second column has hooks $b,b-1,\dots,1$. In the first column, the rows $i\le b$ have a neighbour on the right and hooks $a+1,\dots,a-b+2$, while the rows below have hooks $a-b,\dots,1$. The value $a-b+1$ is skipped, so the hooks multiply to

$$[b]!\;\frac{[a+1]!}{[a-b+1]}.$$

The quotient is the closed form of Problem 3:

$$\boxed{\,G_S(q)=\prod_{\text{boxes}}\frac{[n+\text{content}]}{[\text{hook}]}=\frac{[2S+1]}{[n+1]}\binom{n+1}{N/2-S}_q\binom{n+1}{N/2+S+1}_q\,}$$

At $q\to1$ every power of $q$ counts as one, and the number of orbital states is

$$D_S=\frac{2S+1}{n+1}\binom{n+1}{N/2-S}\binom{n+1}{N/2+S+1}.$$

The full spin-$S$ space has dimension $(2S+1)D_S$, because each orbital state comes with $2S+1$ values of $M_S$.

## Problem 5. Extract the terms

**Find the number $n_L$ of terms with spin $S$ and orbital momentum $L$, and the total number of terms with spin $S$.**

**Solution.** The orbital operators commute with the spin operators, so the states counted by $G_S$ fall into complete $L$ multiplets. A multiplet contributes

$$q^L+q^{L-1}+\dots+q^{-L}=[2L+1].$$

Hence $G_S=\sum_L n_L[2L+1]$. The coefficient $w_M$ with $M\ge0$ counts the terms with $L\ge M$, so

$$n_L=w_L-w_{L+1},\qquad \sum_L n_L=w_0 .$$

The second relation holds because every $L$ is an integer here, so each term has one state at $M_L=0$.

## Problem 6. The doublets of Cr³⁺ 3d³

**Count the orbital states of the doublets, list their terms, and construct the top states of the two terms with the highest $L$.**

**Solution.** I have $l=2$, $n=5$, $N=3$ and $S=\tfrac12$, so $a=2$ and $b=1$. The diagram has two boxes in the first row and one in the second. The contents are $0,1,-1$ and the hooks $3,1,1$:

$$G_{1/2}=\frac{[5][6][4]}{[3][1][1]} .$$

At $q\to1$ this gives 40 orbital states. With both values of $M_S$ the doublets span 80 dimensions.

**Check on the whole configuration.** For $S=\tfrac32$ the diagram is a single column of three boxes, with 10 orbital states. Weighting the two counts by $2S+1$ gives 120 states in all, equal to the number of determinants $\binom{10}{3}$.

**Terms.** Since $[6]/[3]=q^{3/2}+q^{-3/2}$, multiplication by $[4]$ gives

$$\frac{[4][6]}{[3]}=q^3+q^2+q+2+q^{-1}+q^{-2}+q^{-3}=[7]+[1].$$

The remaining factor $[5]$ couples $L=2$ to $L=3$ and to $L=0$:

$$G_{1/2}=[5]\left([7]+[1]\right)=[3]+2\,[5]+[7]+[9]+[11].$$

The doublet terms are therefore

$$^2P,\quad {}^2D\ \text{(twice)},\quad {}^2F,\quad {}^2G,\quad {}^2H .$$

**The same from tableaux.** With three labels, $M_L=9-(\text{sum of labels})$. Three different labels admit two tableaux, two equal labels and a third admit one, and three equal labels admit none.

| $M_L$ | labels used | tableaux |
|---|---|---|
| 5 | 112 | 1 |
| 4 | 113, 122 | 2 |
| 3 | 114, 123 | 3 |
| 2 | 115, 124, 133, 223 | 5 |
| 1 | 125, 134, 224, 233 | 6 |
| 0 | 135, 234, 144, 225 | 6 |

Successive differences reproduce the list: one new term at each of $L=5,4,3$, two at $L=2$, one at $L=1$ and none at $L=0$. The last row is also the total number of doublet terms.

**Top states.** I write $|m_1^\pm m_2^\pm m_3^\pm\rangle$ for the normalised determinant with creation operators in the order shown, $+$ for spin up and $-$ for spin down. The single tableau at $M_L=5$ gives, after normalisation,

$$|{}^2H,\,M_L=5\rangle=|2^+2^-1^+\rangle .$$

At $M_L=4$ the two tableaux give, up to factors, $|2^+2^-0^+\rangle$ and $|2^+1^+1^-\rangle$. With $L_+|0\rangle=\sqrt6\,|1\rangle$ and $L_+|1\rangle=2\,|2\rangle$ for the single orbitals,

$$L_+|2^+2^-0^+\rangle=\sqrt6\,|2^+2^-1^+\rangle,\qquad L_+|2^+1^+1^-\rangle=2\,|2^+1^+2^-\rangle=-2\,|2^+2^-1^+\rangle .$$

The combination that $L_+$ annihilates is the top state of $^2G$:

$$|{}^2G,\,M_L=4\rangle=\sqrt{\tfrac25}\;|2^+2^-0^+\rangle+\sqrt{\tfrac35}\;|2^+1^+1^-\rangle .$$

Both states have $M_S=\tfrac12$, and their overall phases are my choice.